Numerov subbands across a mass step: why the interface needs a node

**Result**

Subbands of an inversion layer can be computed by two Numerov sweeps, one from the gate side of the oxide and one from deep in the silicon, joined by matching ψ'/(mψ) at the interface. If the interface is a node of both sweeps, the level error is O(h⁴) in the step h. If the interface is moved to the nearest node of a uniform grid, a signed distance δ away with |δ| ≤ h/2, then

E_h = E(a) + δ dE/da + O(δ²) + O(h⁴)

dE/da = (V₁ − V₂) ψ(a)² + C (m₂ − m₁) p².

Here a is the interface position, 1 denotes the oxide and 2 the silicon, m is the mass in units of the free-electron mass m₀, C = ħ²/(2m₀), p = ψ'/m, and ψ is real and normalized. Unless dE/da vanishes, the error is first order. It is also erratic, because δ/h changes from grid to grid. A mass step suffices to cause this, and so does a potential step without any mass step. Giving each layer its own step, so that both grids end at the interface, restores fourth order.

**Equation and conventions**

Depth z is positive in the silicon and the interface is at a = 0. The one-electron effective-mass equation is

−C (ψ'/m)' + Vψ = Eψ.

Integrating it over a vanishing interval around the interface shows that ψ'/m is continuous, since Vψ and Eψ stay finite. ψ is continuous too. Hard walls stand at z = −2 nm, the gate side of the oxide, and at z = 12 nm. The potential energy is

V₁ = B + F_ox z (z < 0), V₂ = F_Si z (z > 0).

Each F is a slope of potential energy. With positive F_ox the oxide barrier falls towards the gate.

**The sweep in one layer**

Inside a layer m is constant and

ψ'' = gψ, g = m(V − E)/C.

Let the subscripts + and − denote the neighbouring nodes. Adding the Taylor series for the two neighbours cancels the odd terms:

ψ₊ − 2ψ + ψ₋ = h²ψ'' + h⁴ψ⁗/12 + h⁶ψ⁽⁶⁾/360 + …

The same expansion applied to ψ'' gives

h²ψ⁗ = ψ''₊ − 2ψ'' + ψ''₋ − h⁴ψ⁽⁶⁾/12 − …

Inserting this removes ψ⁗. The sixth-derivative coefficient becomes 1/360 − 1/144 = −1/240:

ψ₊ − 2ψ + ψ₋ = (h²/12)(g₊ψ₊ + 10gψ + g₋ψ₋) − h⁶ψ⁽⁶⁾/240 + …

Drop the remainder and define T = h²g/12 and y = (1 − T)ψ. Collecting terms gives

y₊ + y₋ = (2 + 10T)ψ = 2y + 12Tψ,

so that

y₊ − 2y + y₋ = 12Tψ.

Divided by h², the local remainder is O(h⁴). For smooth g it produces a smooth O(h⁴) error in ψ, up to an irrelevant overall factor, so a derivative taken from neighbouring nodes keeps this order.

Matching needs ψ' at the end of each sweep. Continue the sweep one ghost node past the interface, using the potential and mass of its own layer. Then

(ψ₊ − ψ₋)/(2h) = ψ' + h²ψ'''/6 + h⁴ψ⁽⁵⁾/120 + …

ψ''₊ − ψ''₋ = 2hψ''' + h³ψ⁽⁵⁾/3 + …

Subtracting h/12 times the second line from the first cancels ψ'''. Since hψ''/12 = Tψ/h, the derivative formula is

D = [(½ − T₊)ψ₊ − (½ − T₋)ψ₋]/h = ψ' − 7h⁴ψ⁽⁵⁾/360 + …

The ghost value belongs to the analytic continuation of one layer. It is not a value of the physical wavefunction on the other side.

**Matching and level count**

For a trial energy let ψ_L and ψ_R be the left and right solutions, and define

F(E) = ψ_L'/(m₁ψ_L) − ψ_R'/(m₂ψ_R) at z = a.

A level is a zero of F. To find how F varies, let χ = ∂ψ/∂E for either solution. Differentiating the equation gives

−C(χ'/m)' + Vχ = Eχ + ψ.

Multiply this by ψ, multiply the original equation by χ, and subtract. The potential terms cancel and the rest is a total derivative:

−C[(ψχ' − χψ')/m]' = ψ².

At a wall ψ = 0 for every energy, so χ = 0 there as well. Integrate from the left wall to a and divide by ψ(a)²:

d/dE [ψ_L'/(m₁ψ_L)] = −∫_L ψ² dz/(Cψ(a)²).

For the right solution a is the lower limit of integration, which reverses the sign. Scale both solutions to the same ψ(a) and subtract:

dF/dE = −∫ψ² dz/(Cψ(a)²) < 0.

In the example below, at E = 150 meV, a difference quotient of F and this integral both give −87.96 eV⁻¹ nm⁻¹.

F is positive at very low energy, where ψ_L rises towards the interface and ψ_R falls away from it. It has a pole wherever ψ_L(a) or ψ_R(a) vanishes, and at that energy one more node enters the corresponding layer. Between successive poles F falls from +∞ to −∞ and crosses zero once. Hence

number of levels below E = nodes_L + nodes_R + [F < 0],

where the bracket is 1 if the condition holds and 0 otherwise. At a pole F is undefined, and the count must be taken at a neighbouring energy. If both solutions vanish at a, the energy of the pole is itself a level. For root finding the pole-free form is safer:

W = Fψ_Lψ_R = ψ_L'ψ_R/m₁ − ψ_R'ψ_L/m₂.

**Pseudocode**

```
sweep(layer, E, wall, a, n):
  h = (a - wall)/n            # signed
  z[k] = wall + k*h,          k = 0..n+1
  T[k] = h^2*m*(V(z[k]) - E)/(12*C)
  psi[0] = 0; y = |h|; d = y
  for k = 1..n+1:
    psi[k] = y/(1 - T[k])
    d = d + 12*T[k]*psi[k]
    y = y + d
  D = ((1/2 - T[n+1])*psi[n+1]
       - (1/2 - T[n-1])*psi[n-1])/h
  return psi[n], D, sign changes in psi[1..n]

level(j):                     # j = 0, 1, 2, ...
  choose low, high: count(low) <= j < count(high)
  until count(low) = j and count(high) = j+1:
    mid = (low + high)/2
    if count(mid) <= j: low = mid
    else: high = mid
  return bracketed root of W in [low, high]
```

The signed step makes D a derivative with respect to z in both sweeps. The starting value of y fixes only the scale. For layer lengths t and L, choose n₁ and n₂ independently and use h₁ = t/n₁ and h₂ = L/n₂. The steps need not be equal, because no finite difference crosses the interface.

**What snapping does**

Suppose the matching node lies at b = a + δ, the left sweep uses oxide coefficients up to b, and the right sweep uses silicon coefficients down to b. The algorithm then solves, to fourth order, a different problem: the one whose interface is at b.

Let ψ_a and ψ_b be corresponding states of the two problems. Multiply the equation for ψ_b by ψ_a and integrate by parts. The boundary terms vanish at the walls, and those at the interface cancel because the flux is continuous:

C∫ψ_a'ψ_b'/m_b dz + ∫V_bψ_aψ_b dz = E_b∫ψ_aψ_b dz.

Write the same identity with a and b exchanged and subtract. The coefficients differ only in the slice between a and b. For δ > 0 the slice is oxide in problem b and silicon in problem a, so

(E_b − E_a)∫ψ_aψ_b dz = ∫ₐᵇ [(V₁ − V₂)ψ_aψ_b + C(1/m₁ − 1/m₂)ψ_a'ψ_b'] dz.

The derivatives jump, but the fluxes do not. In the slice ψ_a' = m₂p_a and ψ_b' = m₁p_b, and

(1/m₁ − 1/m₂)m₁m₂ = m₂ − m₁.

Letting δ → 0 gives the stated slope. Exchanging the roles of a and b gives the same limit for δ < 0. Inserting a single value of ψ' into the mass term would be wrong, since ψ' has two values at the interface.

A second expression shows the size of the slope. Measure position from the interface, z' = z − a. Moving a then adds F_ox a to the oxide potential and F_Si a to the silicon potential. The derivative of the energy is the expectation value of this change:

dE/da = F_Si P_Si + F_ox P_ox.

P_Si and P_ox are the probabilities in the two layers. The walls also move in these coordinates, but their contribution is negligible when ψ is exponentially small near them.

For a high barrier P_ox is small and dE/da ≈ F_Si. In the same limit ψ' = κψ on the oxide side, with κ² = m₁B/C, so

Bψ(a)² = B(m₁p)²/κ² = Cm₁p².

The sum of the two parts is Cm₂p², and the mass step supplies the fraction 1 − m₁/m₂ of it. If m₂ < m₁ this fraction is negative and the potential part exceeds the total.

**Worked example**

The inversion density is 5×10¹² cm⁻² and the depletion density 1×10¹² cm⁻². Relative permittivities are 11.7 for silicon and 3.9 for oxide. The barrier is B = 3.1 eV and the oxide mass 0.5. On a (100) surface the silicon mass normal to the interface is 0.916 for two valleys and 0.19 for four; levels of the second ladder carry a prime.

The triangular well uses the depletion charge plus half the inversion charge, an average field for the electrons:

F_Si = e(N_dep + N_inv/2)/ε_Si = 54.13 meV/nm.

The oxide field comes from the whole charge:

F_ox = e(N_dep + N_inv)/ε_ox = 278.4 meV/nm.

Exact levels of this model follow from Airy functions in each layer, matched with the same flux condition and the same walls. They are E0 = 111.22, E1 = 197.93, E2 = 268.92, E0' = 173.90 and E1' = 320.79 meV. Moving the deep wall from 12 to 18 nm changes none of them by more than 0.64 μeV.

The lowest level can be understood by hand. With an impenetrable oxide it would be

2.338 (C F_Si²/m₂)^(1/3) = 115.9 meV,

where −2.338 is the first zero of the Airy function Ai. Penetration is governed by

κ = [m₁(B − E0)/C]^(1/2) = 6.26 nm⁻¹.

The silicon solution then extrapolates to zero a distance m₁/(m₂κ) = 0.087 nm inside the oxide. This acts like a wall moved outward and lowers the level by F_Si × 0.087 nm = 4.7 meV, giving 111.2 meV. It also shows why the pole-free form W is safer for root finding: a pole of F lies only 4.7 meV above the root.

For E0 the potential part of dE/da is 30.24 meV/nm and the mass part 24.07 meV/nm, together 54.31 meV/nm. With P_ox = 7.85×10⁻⁴ the force balance gives the same number. The mass share is 0.443, near the high-barrier value 1 − 0.5/0.916 = 0.454.

Let N be the total number of steps over 14 nm. The interface lies N/7 steps from the gate wall, so a uniform grid has a node there only if N is a multiple of 7. For powers of two the errors of E0 relative to the Airy level are:

```
   N    delta (nm)   snapped (μeV)   layered (μeV)
 128     -0.0313        -1716           -20.4
 256     +0.0234        +1272            -1.12
 512     -0.0039         -212            -0.074
1024     -0.0039         -212            -0.0046
```

The column "layered" uses a separate step in each layer with the same total N. Its order from 512 to 1024 steps is 4.00.

The snapped errors follow the slope formula. At N = 1024, −0.00391 nm × 54.31 meV/nm = −0.212 meV. At N = 128 the product is −1.697 meV, and the fourth-order error of about −0.020 meV accounts for the rest.

Successive doublings give apparent orders 0.43, 2.58 and 0.00. None is a property of the integrator. From 512 to 1024 steps h is halved, but the nearest node stays where it was. The grids with 128 and 1024 steps share δ/h = −2/7, and between them the order is 1.005. Measured against the Airy level of the displaced interface, the snapped results converge with order 4.00 from 512 to 1024 steps: the integrator works, but on the wrong structure.

Two controls separate the causes, again from 128 to 1024 steps. Keeping the mass step but using V = F_Si z in both layers gives order 0.98. Keeping the barrier and oxide field but setting both masses to 0.916 gives 1.02. In the first control the first-order term would vanish for a state with p = 0 at the interface.

**Where the fourth-order error comes from**

The constant in front of h⁴ can be estimated from the oxide, where ψ varies fastest. Treat the barrier as flat, so that ψ ∝ exp(κz). The derivative formula has relative error −7(κh)⁴/360. The recurrence also replaces κ by a slightly larger exponent q. At q = κ the recurrence has residual −(κh)⁶/240, and its derivative with respect to q is about 2κh², so

q − κ ≈ κ(κh)⁴/480.

The total relative error of the logarithmic derivative is therefore

−7/360 + 1/480 = −5/288, times (κh)⁴.

An error ΔF in the mismatch moves its root by −ΔF/(dF/dE), hence

ΔE ≈ −(5/288)(κh₁)⁴(κ/m₁)Cψ(a)².

From the potential part of the slope, ψ(a)² = 30.24 meV/nm divided by 3.1 eV, or 0.00975 nm⁻¹. The layered grid with N = 512 has 73 oxide steps, so h₁ = 0.0274 nm and κh₁ = 0.172. The estimate is −0.070 μeV, against −0.074 μeV computed. It omits the oxide field and the error of the silicon sweep. For this state, then, a tighter error is bought mainly with more steps in the oxide.

**Cost and stability**

One trial energy costs O(N) operations. Bisection needs a number of trials that grows with the logarithm of the search window divided by the width of the isolating interval; the root finder adds its own. Only the last few values and the node count need storing if the wavefunction is not wanted.

To bound the snapped error of E0 by 1 μeV for the worst placement, |δ| = h/2, requires

N = (54.31 meV/nm)(14 nm)/(2 × 0.001 meV) ≈ 3.8×10⁵.

The layered grid has an error of 1.1 μeV at 256 steps and 0.07 μeV at 512.

Both sweeps start in a forbidden region and run in the direction in which the wanted solution grows, so an admixture of the other solution decays relative to it. A sweep continued far into the opposite forbidden region would amplify that admixture. For very thick layers the growth can overflow; rescaling y, d and the stored ψ by a common positive factor changes neither F nor the node count. The denominator 1 − T must stay positive, which requires h²g < 12. Accuracy demands much smaller steps.

**Other failure modes**

A node on the interface does not help if one ordinary Numerov sweep runs straight through it. Such a sweep solves ψ'' = gψ with continuous ψ', not continuous ψ'/m. In the example its limit for E0 is 107.44 meV, which is 3.78 meV too low. The extrapolation length has become 1/κ instead of m₁/(m₂κ), and the estimate F_Si(1 − m₁/m₂)/κ = 3.9 meV explains the shift. Diagonalizing the energy functional ∫[C(ψ')²/m + Vψ²]dz in linear finite elements of 0.01 nm, with no interface condition imposed by hand, gives 111.22 meV. Continuity of ψ'/m is the natural interface condition of this functional, so it need not be added.

Convergence to the wrong limit is itself only second order. With g at the interface node set to the mean of its two sides, the second difference of the continuous-ψ' solution contains h³[ψ''']/6, where [ ] denotes the jump. The Numerov right-hand side contains h³[ψ''']/12. The remainder h³[ψ''']/12 occurs once and acts as a slope error of size h²[ψ''']/12. The equations at the two neighbouring nodes contribute as well: each uses the mean g at the interface node, where it needs the g of its own side. Their remainders have size h²[g]ψ/24 and opposite signs. Divided by h, they change the slope over two steps only, which shifts ψ by h²[g]ψ/12, an error of the same order. The computed order from 560 to 1120 steps is 1.98. Inside a layer, a kink of V at a node leaves g continuous, so the neighbouring equations are unaffected, but the remainder h³[ψ''']/12 stays, with [ψ'''] = [g']ψ. A kink should therefore also end a sweep.

In the triangular well, subband spacings are a poor diagnostic of snapping. The silicon field is constant, so all levels have dE/da near F_Si and move together. At N = 1024 the snapped error of E0 is −212 μeV, but that of E1 − E0 is −0.02 μeV and that of E0' − E0 is −2.3 μeV. This cancellation belongs to the constant field. In a curved well held fixed, dE/da is the mean slope of the potential in each state and differs between levels. In the one-step screened potential of the next section it is about 50 meV/nm for E0 and 25 meV/nm for E1, so their spacing carries half the error of E0. In either case convergence is best judged on a level measured from a fixed potential.

**Relation to a real transistor**

The densities, the 2 nm oxide and the material parameters are rough typical values for a silicon transistor with a thin SiO₂ gate oxide. Of the simplifications estimated here, the constant silicon field matters most. Replacing it by the field of the depletion charge and of an inversion charge distributed as |ψ|² of E0, in one step without self-consistency, raises E0 by about 23 meV and lowers E1 by about 16 meV. Their spacing falls from 87 to 48 meV. These numbers show the size of the effect, not the corrected levels: in a self-consistent solution the charge spreads and fills other subbands, which can reverse even the sign of the E1 shift. The classical image energy at the mean depth of 1.34 nm would be about 11 meV for a very thick oxide; a metal gate behind 2 nm of oxide reduces it to about 1 meV at that depth. It changes sign near 1.6 nm and rises steeply towards the interface, to about 18 meV at 0.5 nm. The classical expression diverges at the interface itself, so it gives only a rough size: averaged over the E0 density, it falls from about 4.8 to 3.6 meV as the part left out next to the interface grows from 0.1 to 0.3 nm. Nonparabolicity, estimated as α⟨(E0 − V)²⟩ in the silicon with a rough α = 0.5 eV⁻¹, is about 1 meV. At 300 K, filling the five triangular-well levels puts 62% of the electrons in E0 and 34% in E0', so the charge spreads deeper than the one-level estimate assumes. A WKB estimate of gate leakage with all electrons in E0 is of order 10⁻³ A/cm², with a level width of order 10⁻¹² eV. E0' is several times broader and, at the 300 K filling, carries most of a total that is still a few 10⁻³ A/cm². The hard gate wall is therefore harmless for the energies. Exchange, correlation, roughness and a graded oxide transition are left out. The microelectronvolt figures measure how well the stated equation is solved, not how well a device is known.
